# Resistivity fits for silicide films: thickness-proportional grains and parameter degeneracy: a program that tests the result

```python
"""Result under test: when grain size D is proportional to film thickness d,
surface and grain-boundary scattering are indistinguishable to first order in
mean free path / thickness; only a weak second-order term separates them.
Symbols: rho0 bulk resistivity, A = rho0*lambda (fixed by the Fermi surface),
p surface specularity, Gamma boundary strength, alpha = Gamma*lambda/D,
kappa = d/lambda. Fit parameters: (ln rho0, p, Gamma), optionally also ln A.
Data are ln(resistivity) with independent Gaussian noise. SI units inside."""
import numpy as np
from scipy.constants import hbar, e, pi
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import least_squares

NM = 1e-9
MICROOHM_CM = 1e-8
density = 3e28
k_fermi = (3 * pi**2 * density) ** (1 / 3)
A_product = hbar * k_fermi / (density * e**2)
LOG_A = np.log(A_product)
rho_bulk = 15 * MICROOHM_CM
mean_path = A_product / rho_bulk
truth = np.array([np.log(rho_bulk), 0.3, 0.4])
noise = 0.02


def angular_grid(n):
    x, w = np.polynomial.legendre.leggauss(n)
    angle, w = (x + 1) * pi / 4, w * pi / 4
    theta, phi = [a.ravel() for a in np.meshgrid(angle, angle, indexing="ij")]
    return theta, phi, np.outer(w, w).ravel()


GRIDS = {n: angular_grid(n) for n in (24, 80)}


def grain_factor(alpha):
    return 1 - 1.5*alpha + 3*alpha**2 - 3*alpha**3*np.log(1 + 1/alpha)


def conductivity_ratio(kappa, alpha, p, n=24):
    """Film conductivity divided by bulk conductivity."""
    theta, phi, w = GRIDS[n]
    kappa, alpha = np.atleast_1d(kappa), np.atleast_1d(alpha)
    H = 1 + alpha[:, None] / (np.sin(theta) * np.cos(phi))
    decay = np.exp(-kappa[:, None] * H / np.cos(theta))
    weight = w * np.cos(phi)**2 * np.cos(theta) * np.sin(theta)**3
    loss = np.sum(weight / H**2 * (1-decay) / (1-p*decay), axis=1)
    return grain_factor(alpha) - 6*(1-p)/(pi*kappa)*loss


def log_rho(par, d, D, n=24):
    log_A = par[3] if len(par) == 4 else LOG_A
    lam = np.exp(log_A - par[0])
    return par[0] - np.log(conductivity_ratio(d/lam, par[2]*lam/D, par[1], n))


def jacobian(par, d, D):
    """Complex-step derivatives of ln(resistivity), divided by the noise."""
    columns = []
    for j in range(len(par)):
        shifted = np.array(par, dtype=complex)
        shifted[j] += 1e-20j
        columns.append(log_rho(shifted, d, D).imag / 1e-20 / noise)
    return np.array(columns).T


def damped_fit(data, d, D, start):
    """Levenberg-Marquardt steps built from singular vectors."""
    par, damping = np.array(start, dtype=float), 1.0
    resid = (data - log_rho(par, d, D)) / noise
    for _ in range(100):
        U, s, Vt = np.linalg.svd(jacobian(par, d, D), full_matrices=False)
        step = Vt.T @ (s / (s**2 + damping) * (U.T @ resid))
        trial = par + step
        accepted = False
        if trial[2] > 1e-6 and trial[1] < 1.5:
            new = (data - log_rho(trial, d, D)) / noise
            accepted = new @ new < resid @ resid
        if accepted:
            par, resid, damping = trial, new, damping * 0.1
        else:
            damping *= 10
        if np.linalg.norm(step) < 1e-9:
            break
    return par


def bounded_fit(data, d, D, start, low_p=0.0):
    return least_squares(
        lambda t: (log_rho(t, d, D) - data) / noise, start,
        jac=lambda t: jacobian(t, d, D), max_nfev=60,
        bounds=([-20, low_p, 1e-3], [-10, 1.0, 5.0]),
        ftol=1e-11, xtol=1e-11, gtol=1e-11).x


def profile(p, data, d, D):
    """Best chi-square and Gamma at a fixed specularity."""
    fit = least_squares(
        lambda t: (log_rho(np.array([t[0], p, t[1]]), d, D) - data) / noise,
        [truth[0], truth[2]],
        jac=lambda t: jacobian([t[0], p, t[1]], d, D)[:, [0, 2]],
        bounds=([-20, 1e-3], [-10, 5]))
    return 2 * fit.cost, fit.x[1]


# Delta-barrier reflection from integration through a very thin barrier.
for k in (0.5, 1.0, 2.0):
    strength, width = 0.4, 1e-5
    M = np.array([[0, 1], [2*strength/width - k**2, 0]])
    psi, slope = expm(-M * width) @ np.array([1, 1j*k])
    r = abs((psi - slope/(1j*k)) / (psi + slope/(1j*k)))**2
    assert abs(r/(1-r) / (strength/k)**2 - 1) < 1e-3
flip = 0.7
rates = np.linalg.eigvalsh([[-flip, flip], [flip, -flip]])
assert abs(rates[0] + 2*flip) < 1e-12

# Closed grain factor against its angular average.
for a in (0.05, 0.4, 2.0):
    direct = quad(lambda u: 3*u**3/(u+a), 0, 1)[0]
    assert abs(direct - grain_factor(a)) < 1e-10


def boltzmann_ratio(kappa, alpha, p, steps=3000):
    """Finite-volume solution across the film for every direction."""
    theta, phi, w = GRIDS[24]
    mu, ux = np.cos(theta), np.sin(theta)*np.cos(phi)
    H = 1 + alpha/ux
    a, b = np.ones_like(mu), np.zeros_like(mu)
    sum_a, sum_b = np.zeros_like(mu), np.zeros_like(mu)
    for h in np.diff(kappa*np.linspace(0, 1, steps+1)**2):
        a, b = mu*a/(mu+h*H), (mu*b+h*ux)/(mu+h*H)
        sum_a += h*a
        sum_b += h*b
    entry = p*b/(1-p*a)
    mean_g = (sum_a*entry + sum_b)/kappa
    return 6/pi*np.sum(w*np.sin(theta)*ux*mean_g)


boltzmann_error = 0.0
for case in ((0.8, 0.5, 0.0), (1.1, 0.35, 0.3), (4.0, 0.1, 0.8)):
    error = abs(boltzmann_ratio(*case)/conductivity_ratio(*case)[0] - 1)
    boltzmann_error = max(boltzmann_error, error)
assert boltzmann_error < 3e-3

# Thick-film expansion and the term that lifts the degeneracy.
x = 1e-4


def rho_ratio(b, q):
    return 1 / conductivity_ratio(1/x, b*x, 1-q)[0]


for b, q in ((0.4, 0.7), (0.8, 0.3)):
    S = 3*q/8 + 3*b/2
    C2 = -0.75*b**2 + (9/8-4/pi)*b*q + 9*q**2/64
    assert abs((rho_ratio(b, q)-1-S*x)/x**2 - C2) < 0.01
    h = 0.01
    slope = (rho_ratio(b+h, q-4*h)-rho_ratio(b-h, q+4*h))/(2*h*x**2)
    assert abs(slope + (6-16/pi)*b + 4*q/pi) < 0.01

# Two designs with identical thicknesses and number of films.
d = np.repeat([10, 20, 40, 80], 2) * NM
D_prop = d.copy()
D_free = np.tile([10, 40], 4) * NM
designs = {"proportional": D_prop, "independent": D_free}
clean, J, sing, Vt, cov, err = {}, {}, {}, {}, {}, {}
for name, D in designs.items():
    clean[name] = log_rho(truth, d, D)
    assert np.max(abs(clean[name]-log_rho(truth, d, D, 80))) < 1e-5
    J[name] = jacobian(truth, d, D)
    for j in range(3):
        h = np.eye(3)[j]*1e-4
        central = (log_rho(truth+h, d, D)-log_rho(truth-h, d, D))/(2e-4*noise)
        assert np.allclose(central, J[name][:, j], rtol=1e-5, atol=1e-5)
    _, sing[name], Vt[name] = np.linalg.svd(J[name], full_matrices=False)
    cov[name] = np.linalg.inv(J[name].T @ J[name])
    err[name] = np.sqrt(np.diag(cov[name]))
assert sing["independent"][2] > 3*sing["proportional"][2]

# Scaling of singular values and weak direction in the thick-film limit.
_, s100, _ = np.linalg.svd(jacobian(truth, 100*d, 100*D_prop))
_, s200, V200 = np.linalg.svd(jacobian(truth, 200*d, 200*D_prop))
powers = np.log2(s100/s200)
assert np.allclose(powers, [0, 1, 2], atol=0.1)
thick_direction = V200[2, 2]/V200[2, 1]
assert abs(thick_direction - 0.25) < 0.02

# Noise-free recovery, noisy fits, and repeated synthetic experiments.
start = [np.log(12*MICROOHM_CM), 0.6, 0.6]
for name, D in designs.items():
    assert np.allclose(damped_fit(clean[name], d, D, start), truth, atol=1e-4)
rng = np.random.default_rng(12)
shared_noise = noise*rng.standard_normal(len(d))
data = {name: clean[name]+shared_noise for name in designs}
fit_free = damped_fit(data["independent"], d, D_free, start)
check = bounded_fit(data["independent"], d, D_free, start, low_p=-3.0)
assert np.allclose(fit_free, check, atol=1e-4)
fit_prop = bounded_fit(data["proportional"], d, D_prop, start)
mc_free = np.array([damped_fit(
    clean["independent"]+noise*rng.standard_normal(len(d)),
    d, D_free, truth) for _ in range(200)])
mc_spread = mc_free[:, 1].std(ddof=1)
assert abs(mc_spread/err["independent"][1]-1) < 0.2
mc_prop = np.array([bounded_fit(
    clean["proportional"]+noise*rng.standard_normal(len(d)),
    d, D_prop, truth) for _ in range(60)])
at_bound = np.mean((mc_prop[:, 1] < 0.01) | (mc_prop[:, 1] > 0.99))

print(f"Fermi wave number: {k_fermi*NM:.3f} 1/nm")
print(f"rho0*lambda: {A_product:.4e} ohm m^2")
print(f"Bulk resistivity: {rho_bulk/MICROOHM_CM:.1f} microohm cm")
print(f"Mean free path: {mean_path/NM:.3f} nm")
print(f"True p, Gamma: {truth[1]:.2f}, {truth[2]:.2f}")
print(f"Customary R: {truth[2]/(1+truth[2]):.4f}")
print(f"One-plane reflection r: {truth[2]/(2+truth[2]):.4f}")
print(f"Noise: {100*noise:.1f} %")
print(f"Largest Boltzmann-test error: {boltzmann_error:.1e}")
print("Films: d nm | D, clean, noisy (proportional) | same (independent)")
for i in range(len(d)):
    row = f"{d[i]/NM:.0f}"
    for name, D in designs.items():
        c, y = np.exp([clean[name][i], data[name][i]])/MICROOHM_CM
        row += f" | {D[i]/NM:.0f} nm, {c:.3f}, {y:.3f} microohm cm"
    print(row)
for name in designs:
    s, v, u = sing[name], Vt[name][2], err[name]
    v = v*np.sign(v[1])
    corr = cov[name][1, 2]/(u[1]*u[2])
    print(f"{name}: singular values {s[0]:.3f}, {s[1]:.3f}, {s[2]:.3f}")
    print(f"  condition number {s[0]/s[2]:.2f}")
    print(f"  weak vector (ln rho0,p,Gamma) {v[0]:.4f},{v[1]:.4f},{v[2]:.4f}")
    print(f"  errors: rho0 {100*u[0]:.2f} %, p {u[1]:.4f}, Gamma {u[2]:.4f}")
    print(f"  p-Gamma correlation {corr:.4f}")
for name, fit in (("proportional", fit_prop), ("independent", fit_free)):
    resid = (data[name]-log_rho(fit, d, designs[name]))/noise
    print(f"Fit {name}: rho0 {np.exp(fit[0])/MICROOHM_CM:.3f} microohm cm, "
          f"p {fit[1]:.4f}, Gamma {fit[2]:.4f}, chi2 {resid@resid:.3f}")
repeats = (err["proportional"][1]/err["independent"][1])**2
print(f"Proportional sets to match the linear p error of one independent set: {repeats:.1f}")
print(f"Thick-limit powers: {powers[0]:.3f}, {powers[1]:.3f}, {powers[2]:.3f}")
print(f"Thick-limit dGamma/dp: {thick_direction:.4f}")
for p in (0.0, 0.6, 0.9):
    chi_a, gamma_a = profile(p, clean["proportional"], d, D_prop)
    chi_b, gamma_b = profile(p, clean["independent"], d, D_free)
    assert chi_b > 5*chi_a
    print(f"Fixed p={p:.1f}: proportional chi2 {chi_a:.4f}, Gamma "
          f"{gamma_a:.4f}; independent {chi_b:.3f}, {gamma_b:.4f}")
print(f"Independent, 200 fits: p spread {mc_spread:.4f}")
print(f"Proportional, 60 bounded fits: p at 0 or 1 in {100*at_bound:.1f} %")
for name, D in designs.items():
    s4 = np.linalg.svd(jacobian(np.append(truth, LOG_A), d, D))[1]
    print(f"A also free, {name}: " + ", ".join(f"{s:.4f}" for s in s4))

# Linear bias estimates for a dead layer (D kept unchanged) and a different A.
# The proportional dead-layer shift in p is too large for a linear estimate.
offset = 0.5*NM
for name, D in designs.items():
    thin = log_rho(truth, d-offset, D)+np.log(d/(d-offset))-clean[name]
    other_A = log_rho(np.append(truth, LOG_A+np.log(1.2)), d, D)-clean[name]
    b1 = np.linalg.pinv(J[name]) @ (thin/noise)
    b2 = np.linalg.pinv(J[name]) @ (other_A/noise)
    print(f"0.5 nm dead layer, {name}: dp {b1[1]:.3f}, dGamma {b1[2]:.3f}")
    print(f"True A 20 % higher, {name}: dp {b2[1]:.3f}, dGamma {b2[2]:.3f}")
drift = J["proportional"][0, 0]*noise*10/300
print(f"10 K drift at 300 K, rho0 proportional to T, 10 nm: {100*drift:.2f} %")
ratio = mean_path/D_prop[0]
half = truth[2]/2
saturated = quad(lambda u: 3*u**2/(1+2*ratio*u*half/(half+u**2)), 0, 1)[0]
change = grain_factor(truth[2]*ratio)/saturated-1
print(f"Resistivity change with bare r as flip rate, grain part, D=10 nm: {100*change:.2f} %")
print(f"Subbands at 10 nm, kF*d/pi: {k_fermi*d[0]/pi:.1f}")
S = 3*(1-truth[1])/8+1.5*truth[2]
first = rho_bulk*(1+S*mean_path/d[0])/np.exp(clean["proportional"][0])-1
print(f"First-order law error, d=D=10 nm: {100*first:.2f} %")
print("ALL CHECKS PASSED")
```

Output:

```
Fermi wave number: 9.613 1/nm
rho0*lambda: 1.3164e-15 ohm m^2
Bulk resistivity: 15.0 microohm cm
Mean free path: 8.776 nm
True p, Gamma: 0.30, 0.40
Customary R: 0.2857
One-plane reflection r: 0.1667
Noise: 2.0 %
Largest Boltzmann-test error: 3.0e-05
Films: d nm | D, clean, noisy (proportional) | same (independent)
10 | 10 nm, 26.134, 26.131 microohm cm | 10 nm, 26.134, 26.131 microohm cm
10 | 10 nm, 26.134, 26.687 microohm cm | 40 nm, 20.786, 21.225 microohm cm
20 | 20 nm, 20.601, 20.909 microohm cm | 10 nm, 24.202, 24.564 microohm cm
20 | 20 nm, 20.601, 20.902 microohm cm | 40 nm, 18.776, 19.050 microohm cm
40 | 40 nm, 17.810, 18.396 microohm cm | 10 nm, 23.293, 24.060 microohm cm
40 | 40 nm, 17.810, 17.386 microohm cm | 40 nm, 17.810, 17.386 microohm cm
80 | 80 nm, 16.409, 16.205 microohm cm | 10 nm, 22.863, 22.578 microohm cm
80 | 80 nm, 16.409, 15.982 microohm cm | 40 nm, 17.355, 16.903 microohm cm
proportional: singular values 122.256, 34.956, 0.428
  condition number 285.61
  weak vector (ln rho0,p,Gamma) -0.0154,0.9446,0.3278
  errors: rho0 3.89 %, p 2.2068, Gamma 0.7662
  p-Gamma correlation 0.9994
independent: singular values 125.327, 36.165, 13.744
  condition number 9.12
  weak vector (ln rho0,p,Gamma) 0.1824,0.9828,-0.0273
  errors: rho0 2.16 %, p 0.0716, Gamma 0.0230
  p-Gamma correlation -0.0410
Fit proportional: rho0 14.680 microohm cm, p 0.9622, Gamma 0.6373, chi2 5.971
Fit independent: rho0 14.523 microohm cm, p 0.1956, Gamma 0.4246, chi2 5.179
Proportional sets to match the linear p error of one independent set: 949.7
Thick-limit powers: -0.003, 0.993, 1.967
Thick-limit dGamma/dp: 0.2510
Fixed p=0.0: proportional chi2 0.0385, Gamma 0.2865; independent 19.858, 0.4046
Fixed p=0.6: proportional chi2 0.0088, Gamma 0.4967; independent 15.655, 0.3966
Fixed p=0.9: proportional chi2 0.0156, Gamma 0.5816; independent 56.287, 0.3941
Independent, 200 fits: p spread 0.0720
Proportional, 60 bounded fits: p at 0 or 1 in 61.7 %
A also free, proportional: 126.6500, 39.2299, 0.4287, 0.0381
A also free, independent: 131.7117, 37.1726, 15.9177, 0.2782
0.5 nm dead layer, proportional: dp -1.036, dGamma -0.267
True A 20 % higher, proportional: dp 0.024, dGamma 0.128
0.5 nm dead layer, independent: dp -0.225, dGamma 0.012
True A 20 % higher, independent: dp -0.121, dGamma 0.077
10 K drift at 300 K, rho0 proportional to T, 10 nm: 1.93 %
Resistivity change with bare r as flip rate, grain part, D=10 nm: -10.65 %
Subbands at 10 nm, kF*d/pi: 30.6
First-order law error, d=D=10 nm: 0.84 %
ALL CHECKS PASSED
```
